# Exposure Needed to Coat a Long Cylindrical Pore: test program

```python
# RESULT UNDER TEST: a long closed cylindrical pore, supplied ballistically,
# needs the scaled exposure E = J*t/n_s -> 1.5*a**2, where a = depth/diameter,
# J = molecular flux at the mouth, t = time, n_s = adsorption sites per area.
# s = sticking probability on an empty site; r = loss probability on a
# covered site; theta = coverage; phi = time-integrated wall flux / n_s.
# Filling ends when the least-covered site reaches the target coverage.
# Lengths in the transport functions are in pore diameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import lu_factor, lu_solve, toeplitz


def disc_view(u):
    """View factor between equal coaxial discs separated by u diameters."""
    return 1.0 / (np.sqrt(1.0 + u*u) + u)**2


def ring_kernel(u):
    """Closed ring-to-ring kernel, per diameter of target length."""
    return 1.0 - (u**3 + 1.5*u) / (1.0 + u*u)**1.5


def ring_kernel_direct(u):
    """The same kernel from the cosine law, integrated around the ring."""
    def integrand(angle):
        drop = 0.5*(1.0 - np.cos(angle))
        return 0.5*drop**2 / (np.pi*(drop + u*u)**2)
    return 2.0*quad(integrand, 0.0, np.pi, epsabs=1e-11, limit=200)[0]


def exchange(a, n):
    """Flight probabilities among n wall rings and the bottom disc."""
    h = a/n
    sep = h*np.arange(n)
    row = (disc_view(sep+h) - 2*disc_view(sep)
           + disc_view(np.abs(sep-h))) / (4*h)
    row[0] += 1.0
    edge = np.linspace(0.0, a, n+1)
    q = np.zeros((n+1, n+1))
    q[:n, :n] = toeplitz(row)
    q[:n, n] = (disc_view(a-edge[1:]) - disc_view(a-edge[:-1])) / (4*h)
    q[n, :n] = 4*h*q[:n, n]
    to_mouth = np.append((disc_view(edge[:-1])-disc_view(edge[1:]))/(4*h),
                         disc_view(a))
    assert np.allclose(q.sum(axis=1)+to_mouth, 1.0, atol=1e-10)
    return q, to_mouth


def transmission_grid(a, n):
    q, p = exchange(a, n)
    wall_flux = np.linalg.solve(np.eye(n)-q[:n, :n], p[:n])
    return p[n] + q[n, :n] @ wall_flux


def static_fill(a, n, s=1.0, r=0.0, target=0.95):
    """Static ballistic equation: exposure and lead of the bottom disc."""
    q, p = exchange(a, n)
    factors = lu_factor(np.eye(n+1) - (1-r)*q)
    unreacted = lu_solve(factors, p)
    phi_least = -np.log(1-target)/s
    theta = np.ones(n+1)
    for _ in range(300):
        consumed = (1-r/s)*lu_solve(factors, q @ theta)
        exposure = np.max((phi_least+consumed)/unreacted)
        phi = exposure*unreacted-consumed
        new = 1-np.exp(-s*phi)
        if np.max(np.abs(new-theta)) < 1e-7:
            return exposure, phi[-1]-np.min(phi)
        theta = new
    raise RuntimeError("coverage iteration did not converge")


def exposure_grid(a, n, **options):
    return static_fill(a, n, **options)[0]


def refined(function, a, **options):
    """Remove the leading quadratic grid error using two grids."""
    n = max(20, 2*int(np.ceil(a/0.2)))
    fine = function(a, n, **options)
    coarse = function(a, n//2, **options)
    return (4*fine-coarse)/3


def fill_in_time(a, n, s=1.0, r=0.0, target=0.95):
    """Follow the coverage in time, with ballistic exchange at each step."""
    q, p = exchange(a, n)
    identity = np.eye(n+1)
    theta = np.zeros(n+1)
    phi = np.zeros(n+1)
    half_time = np.full(n+1, np.nan)
    exposure = 0.0
    phi_target = -np.log(1-target)/s

    def flux(coverage):
        returned = 1-s*(1-coverage)-r*coverage
        return np.linalg.solve(identity-q*returned[None, :], p)

    for _ in range(20000):
        now = flux(theta)
        step = min(0.1/np.max(s*(1-theta)*now), 0.2/(s*np.min(now)))
        middle = 1-(1-theta)*np.exp(-s*now*step/2)
        mean_flux = flux(middle)
        new = 1-(1-theta)*np.exp(-s*mean_flux*step)
        crossed = (theta < 0.5) & (new >= 0.5)
        half_time[crossed] = exposure + step*(
            (0.5-theta[crossed])/(new[crossed]-theta[crossed]))
        gain = mean_flux*step
        if np.min(phi+gain) >= phi_target:
            fraction = np.max((phi_target-phi)/gain)
            final = phi+fraction*gain
            return exposure+step*fraction, half_time, final[-1]-np.min(final)
        phi += gain
        exposure += step
        theta = new
    raise RuntimeError("pore did not fill")


def trace_rays(a, count):
    """Three-dimensional diffuse-wall ray tracing through an open tube."""
    rng = np.random.default_rng(4127)
    radius = 0.5*np.sqrt(rng.random(count))
    angle = 2*np.pi*rng.random(count)
    x, y, z = radius*np.cos(angle), radius*np.sin(angle), np.zeros(count)
    u, angle = rng.random(count), 2*np.pi*rng.random(count)
    vx, vy = np.sqrt(1-u)*np.cos(angle), np.sqrt(1-u)*np.sin(angle)
    vz = np.sqrt(u)
    passed = 0
    while x.size:
        square = vx*vx+vy*vy
        dot = x*vx+y*vy
        root = np.sqrt(np.maximum(dot*dot-square*(x*x+y*y-0.25), 0))
        flight = (-dot+root)/square
        x, y, z = x+flight*vx, y+flight*vy, z+flight*vz
        passed += np.count_nonzero(z >= a)
        inside = (z > 0) & (z < a)
        x, y, z = x[inside], y[inside], z[inside]
        norm = np.hypot(x, y)
        nx, ny = -x/norm, -y/norm
        x, y = -0.5*nx, -0.5*ny
        u, angle = rng.random(x.size), 2*np.pi*rng.random(x.size)
        normal, tangent = np.sqrt(u), np.sqrt(1-u)
        vx = normal*nx-tangent*np.cos(angle)*ny
        vy = normal*ny+tangent*np.cos(angle)*nx
        vz = tangent*np.sin(angle)
    return passed/count


# View factor of two discs from the double surface integral.
node, weight = np.polynomial.legendre.leggauss(24)
rho, weight = 0.25*(node+1), 0.25*weight
azimuth = 2*np.pi*(np.arange(64)+0.5)/64
gap = 0.7
r1, r2, az = np.meshgrid(rho, rho, azimuth, indexing="ij")
distance2 = r1*r1+r2*r2-2*r1*r2*np.cos(az)+gap**2
integrand = 8*r1*r2*gap**2/(np.pi*distance2**2)
disc_direct = np.einsum("i,j,ijk->", weight, weight, integrand)*2*np.pi/64
assert abs(disc_direct-disc_view(gap)) < 1e-7

# Ring kernel and its moments from the cosine law.
for u in (0.2, 0.8, 2.0):
    assert abs(ring_kernel_direct(u)-ring_kernel(u)) < 1e-7
kernel_norm = 2*quad(ring_kernel_direct, 0, np.inf, epsabs=1e-7)[0]
half_moment = quad(lambda u: u*u*ring_kernel_direct(u), 0, 30,
                   epsabs=1e-7, limit=200)[0]
# Beyond 30 diameters the kernel is 3/(8 u^4) to relative order 1/u^2.
half_moment += 3/(8*30)
assert abs(kernel_norm-1) < 1e-5
assert abs(half_moment-1/3) < 5e-5

# Transmission against rays, then its long-tube limit.
ray_count = 100000
w_ray = trace_rays(5.0, ray_count)
w_five = refined(transmission_grid, 5.0)
ray_error = np.sqrt(w_five*(1-w_five)/ray_count)
assert abs(w_ray-w_five) < 4*ray_error+0.0005
w_fifty = refined(transmission_grid, 50.0)
w_long = refined(transmission_grid, 200.0)
assert abs(0.75*200*w_long-1) < abs(0.75*50*w_fifty-1)
assert abs(0.75*200*w_long-1) < 0.02

# Time-dependent filling against the static equation on the same grid.
time_cases = []
for s, r in ((1.0, 0.0), (0.05, 0.0), (1.0, 0.005)):
    stepped, half_time, stepped_lead = fill_in_time(20.0, 100, s, r)
    static, static_lead = static_fill(20.0, 100, s, r)
    assert abs(stepped/static-1) < 0.01
    time_cases.append((s, r, stepped, static))
    if s == 1.0 and r == 0.0:
        curvature = (half_time[80]-2*half_time[60]+half_time[40])/16
        # Finite time steps leave an error of a few hundredths in the lead.
        assert static_lead > 0 and abs(stepped_lead-static_lead) < 0.1
# The finite-depth correction to the curvature is of order 1/depth.
assert abs(curvature/3-1) < 0.07

# Long-pore limits without and with loss on covered walls.
aspects = (25.0, 50.0, 100.0, 200.0)
full = np.array([refined(exposure_grid, a) for a in aspects])
ratio = full/(1.5*np.array(aspects)**2)
assert np.all(np.diff(np.abs(ratio-1)) < 0) and abs(ratio[-1]-1) < 0.03
leads = np.array([static_fill(a, int(5*a))[1] for a in aspects])
assert np.all(leads > 0) and np.all(np.diff(leads) > 0)
loss_aspects = np.array([50.0, 100.0, 200.0])
loss_r = 2.5/loss_aspects**2
loss_law = (np.cosh(loss_aspects*np.sqrt(3*loss_r))-1)/loss_r
loss_full = np.array([refined(exposure_grid, a, r=r)
                      for a, r in zip(loss_aspects, loss_r)])
loss_ratio = loss_full/loss_law
assert np.all(np.diff(np.abs(loss_ratio-1)) < 0)
assert abs(loss_ratio[-1]-1) < 0.06

# Worked HfO2 case: rough process inputs in engineering units.
diameter_nm, depth_nm, temperature = 100.0, 5000.0, 500.0
precursor_torr, total_torr = 0.1, 1.0
density_gcc, growth_nm, sticking = 9.0, 0.1, 0.01
collision_nm, film_nm, target = 0.7, 5.0, 0.95
hf, oxygen, nitrogen, carbon, hydrogen = 178.49, 15.999, 14.007, 12.011, 1.008
precursor_u = hf+4*(nitrogen+2*carbon+6*hydrogen)
oxide_u = hf+2*oxygen
a = depth_nm/diameter_nm
mass = precursor_u*const.atomic_mass
thermal = const.k*temperature
torr = const.torr
sites = density_gcc*1000*growth_nm*1e-9/(oxide_u*const.atomic_mass)
flux = precursor_torr*torr/np.sqrt(2*np.pi*mass*thermal)
speed = np.sqrt(thermal/mass)
one_way = quad(lambda v: v*np.exp(-v*v/2)/np.sqrt(2*np.pi), 0, np.inf)[0]
assert abs(precursor_torr*torr/thermal*speed*one_way/flux-1) < 1e-8
unit_exposure = precursor_torr*sites/flux
leading = 1.5*a*a
ideal = full[1]
slow = refined(exposure_grid, a, s=sticking, target=target)

# Finite sticking: diffusive equation against the ballistic difference.
diffusive = []
for s in (1.0, sticking):
    start = -np.log(1-target)/s
    path = solve_ivp(lambda x, y: [y[1], 3*(1-np.exp(-s*y[0]))],
                     (0, a), [start, 0], rtol=1e-9, atol=1e-9)
    value = path.y[0, -1]
    assert target*leading <= value-start <= leading
    diffusive.append(value)
diffusive_shift = diffusive[1]-diffusive[0]
assert abs((slow-ideal)/diffusive_shift-1) < 0.05

# Sharp-front integral with the complete transmission probability.
node, weight = np.polynomial.legendre.leggauss(12)
depths = a*(node+1)/2
inverse_w = np.array([1/refined(transmission_grid, x) for x in depths])
sharp = 4*(a/2)*np.dot(weight, inverse_w)+1/w_fifty
assert abs(sharp/ideal-1) < 0.05

free_path_nm = 1e9*thermal/(np.sqrt(2)*np.pi*(collision_nm*1e-9)**2
                           * total_torr*torr)
stored = precursor_torr*torr/thermal*diameter_nm*1e-9/(4*sites)
narrowing = (diameter_nm/(diameter_nm-2*film_nm))**2
assert free_path_nm > 10*diameter_nm and stored < 0.01

print(f"Disc view factor at gap 0.7: {disc_direct:.6f}")
print(f"Kernel norm: {kernel_norm:.6f}; half moment: {half_moment:.6f}")
print(f"W at a=5, rays: {w_ray:.4f}; equation: {w_five:.4f}")
print(f"W at a=50: {w_fifty:.5f}; at a=200: {w_long:.6f}")
print(f"(3/4)aW at a=50: {0.75*50*w_fifty:.4f}; "
      f"at a=200: {0.75*200*w_long:.4f}")
print(f"Curvature of front exposure (limit 3): {curvature:.3f}")
for s, r, stepped, static in time_cases:
    print(f"a=20, s={s:g}, r={r:g}: time E={stepped:.1f}, "
          f"static E={static:.1f}")
for aspect, value, rat in zip(aspects, full, ratio):
    print(f"a={aspect:.0f}, s=1: E={value:.1f}, E/(1.5a^2)={rat:.4f}")
for aspect, lead in zip(aspects, leads):
    print(f"a={aspect:.0f}: bottom-disc phi minus least phi = {lead:.2f}")
for aspect, r, value, law in zip(loss_aspects, loss_r, loss_full, loss_law):
    print(f"a={aspect:.0f}, r={r:.3e}: E={value:.1f}, cosh law={law:.1f}")
print(f"Hole: diameter {diameter_nm:g} nm, depth {depth_nm:g} nm, a={a:g}")
print(f"Temperature: {temperature:g} K; precursor mass: {precursor_u:.2f} u")
print(f"Precursor pressure: {precursor_torr:g} Torr; total: {total_torr:g} Torr")
print(f"HfO2 density: {density_gcc:g} g/cm3; growth: {growth_nm:g} nm/cycle")
print(f"Site density: {sites*1e-18:.3f} nm^-2")
print(f"Mouth flux: {flux*1e-18:.4e} nm^-2 s^-1")
print(f"Flat-surface exposure unit: {unit_exposure:.4e} Torr s")
print(f"Leading scaled exposure: {leading:.1f}")
print(f"Leading exposure: {leading*unit_exposure:.5f} Torr s "
      f"= {leading*unit_exposure*torr:.4f} Pa s")
print(f"Leading pulse time: {leading*sites/flux:.4f} s")
print(f"Sharp front with full W and bottom: E={sharp:.1f}")
print(f"Coverage target at least-covered site: {target:g}")
print(f"Full ballistic, s=1: E={ideal:.1f}, {ideal*unit_exposure:.5f} Torr s")
print(f"Full ballistic, s={sticking:g}: E={slow:.1f}, "
      f"{slow*unit_exposure:.5f} Torr s")
print(f"Full pulse time, s={sticking:g}: {slow*sites/flux:.4f} s")
print(f"Low-sticking result / leading law: {slow/leading:.4f}")
print(f"Sticking shift: ballistic {slow-ideal:.1f}, "
      f"diffusive {diffusive_shift:.1f}")
print(f"Least phi for s={sticking:g}: {-np.log(1-target)/sticking:.1f}")
print(f"Radical case r={loss_r[0]:g}: E/no-loss E={loss_full[0]/ideal:.3f}")
print(f"Collision diameter: {collision_nm:g} nm; "
      f"free path: {free_path_nm:.0f} nm")
print(f"Pore diameter / free path: {diameter_nm/free_path_nm:.3e}")
print(f"Stored gas / wall sites: {stored:.3e}")
print(f"Film thickness: {film_nm:g} nm; leading-law factor: {narrowing:.4f}")
print("all good")
```

Running it gives:

```
Disc view factor at gap 0.7: 0.271082
Kernel norm: 1.000000; half moment: 0.333341
W at a=5, rays: 0.1905; equation: 0.1909
W at a=50: 0.02528; at a=200: 0.006560
(3/4)aW at a=50: 0.9479; at a=200: 0.9840
Curvature of front exposure (limit 3): 3.082
a=20, s=1, r=0: time E=688.0, static E=683.1
a=20, s=0.05, r=0: time E=736.3, static E=732.6
a=20, s=1, r=0.005: time E=1137.3, static E=1129.7
a=25, s=1: E=1051.6, E/(1.5a^2)=1.1217
a=50, s=1: E=3991.2, E/(1.5a^2)=1.0643
a=100, s=1: E=15513.7, E/(1.5a^2)=1.0342
a=200, s=1: E=61095.6, E/(1.5a^2)=1.0183
a=25: bottom-disc phi minus least phi = 1.56
a=50: bottom-disc phi minus least phi = 1.93
a=100: bottom-disc phi minus least phi = 2.36
a=200: bottom-disc phi minus least phi = 2.86
a=50, r=1.000e-03: E=7291.8, cosh law=6765.1
a=100, r=2.500e-04: E=28187.2, cosh law=27060.4
a=200, r=6.250e-05: E=110673.4, cosh law=108241.4
Hole: diameter 100 nm, depth 5000 nm, a=50
Temperature: 500 K; precursor mass: 354.80 u
Precursor pressure: 0.1 Torr; total: 1 Torr
HfO2 density: 9 g/cm3; growth: 0.1 nm/cycle
Site density: 2.575 nm^-2
Mouth flux: 8.3401e+04 nm^-2 s^-1
Flat-surface exposure unit: 3.0874e-06 Torr s
Leading scaled exposure: 3750.0
Leading exposure: 0.01158 Torr s = 1.5436 Pa s
Leading pulse time: 0.1158 s
Sharp front with full W and bottom: E=4152.2
Coverage target at least-covered site: 0.95
Full ballistic, s=1: E=3991.2, 0.01232 Torr s
Full ballistic, s=0.01: E=4241.4, 0.01309 Torr s
Full pulse time, s=0.01: 0.1309 s
Low-sticking result / leading law: 1.1310
Sticking shift: ballistic 250.2, diffusive 251.8
Least phi for s=0.01: 299.6
Radical case r=0.001: E/no-loss E=1.827
Collision diameter: 0.7 nm; free path: 23784 nm
Pore diameter / free path: 4.204e-03
Stored gas / wall sites: 1.875e-05
Film thickness: 5 nm; leading-law factor: 1.2346
all good
```
